# Dielectric heating of a low-k film at 10 GHz: a numerical check

```python
"""
Result under test: mean heat per volume in a lossy dielectric,
    p = omega * eps0 * k * tan_delta * E_rms**2,
about 14 kW/cm^3 for k = 2.5, tan_delta = 0.01, 10 GHz, 1e6 V/m rms.
k         : real part of the relative permittivity at frequency f
tan_delta : imaginary part / real part (all loss mechanisms together)
E_rms     : root-mean-square field inside the dielectric
Independent road: a relaxing polarization P obeying
    tau dP/dt + P = eps0 * strength * E
is integrated in time, and its work and frictional heat are averaged.
The temperature rise of a film is tested by a grid solution.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded

eps0, q_e, k_B = const.epsilon_0, const.e, const.k
KW_PER_CM3 = 1e9  # W/m^3

# Inputs
k = 2.5
tan_delta = 0.01
freq = 10e9
E_rms = 1e6
omega = 2 * np.pi * freq
E_peak = np.sqrt(2) * E_rms
eps_imag = k * tan_delta
power = omega * eps0 * eps_imag * E_rms**2


def relaxing_material(x):
    """Strength and high-frequency permittivity for omega*tau = x,
    chosen to give the wanted k and tan_delta at this frequency."""
    strength = eps_imag * (1 + x**2) / x
    return strength, k - strength / (1 + x**2)


def simulate(x):
    """Integrate the polarization from rest; analyse the last cycle.
    Phase theta = omega*t; P and D are in units of eps0*E_peak."""
    strength, eps_inf = relaxing_material(x)

    def rate(theta, P):
        return (strength * np.cos(theta) - P) / x

    start = 2 * np.pi * 30
    theta = start + 2 * np.pi * np.arange(400) / 400
    sol = solve_ivp(rate, (0, start + 2 * np.pi), [0.0],
                    method="DOP853", t_eval=theta, max_step=0.2,
                    rtol=1e-10, atol=1e-13)
    P = sol.y[0]
    dP = rate(theta, P)
    D = eps_inf * np.cos(theta) + P
    dD = -eps_inf * np.sin(theta) + dP
    scale = omega * eps0 * E_peak**2
    work = scale * np.mean(np.cos(theta) * dD)
    friction = scale * np.mean(x * dP**2 / strength)
    in_phase = 2 * np.mean(D * np.cos(theta))
    lagging = 2 * np.mean(D * np.sin(theta))
    return work, friction, in_phase, lagging


x_values = (0.2, 1.0, 5.0)
runs = {x: simulate(x) for x in x_values}
for work, friction, in_phase, lagging in runs.values():
    assert abs(work / power - 1) < 1e-6
    assert abs(friction / power - 1) < 1e-6
    assert abs(in_phase / k - 1) < 1e-6
    assert abs(lagging / in_phase / tan_delta - 1) < 1e-6
assert abs(power / KW_PER_CM3 - 14) < 0.5

# Energy per cycle
loss_cycle = runs[1.0][0] / freq
energy_scale = eps0 * k * E_rms**2
assert abs(loss_cycle / energy_scale
           - 2 * np.pi * tan_delta) < 1e-6

# Film between wires; thermal data are rough typical values
gap = 1000e-9
kappa = 0.2        # W/(m K)
heat_cap = 1.2e6   # J/(m^3 K)
rise_mid = power * gap**2 / (8 * kappa)
time_thermal = heat_cap * gap**2 / (np.pi**2 * kappa)

n = 199
h = gap / (n + 1)
diag = np.full(n, 2 * kappa / h**2)
off = np.full(n - 1, -kappa / h**2)
banded = np.zeros((3, n))
banded[0, 1:], banded[1], banded[2, :-1] = off, diag, off
profile = solve_banded((1, 1), banded, np.full(n, power))
assert abs(profile.max() / rise_mid - 1) < 1e-6
slowest = eigh_tridiagonal(diag, off, eigvals_only=True,
                           select="i", select_range=(0, 0))[0]
# Grid error of the lowest mode is about (pi/200)^2/12 = 2e-5
assert abs(heat_cap / slowest / time_thermal - 1) < 1e-4

# Wires warm up if all heat crosses the dielectric beneath them
layer_height = 1000e-9
below = 5000e-9
rise_wires = power * layer_height * below / kappa

# Neglected electrical effects; material data are rough
breakdown = 5e8                    # V/m
sigma_loss = omega * eps0 * eps_imag
leak_density = 1e-5                # A/m^2 at 1e8 V/m
sigma_leak = leak_density / 1e8
leak_ratio = sigma_leak / sigma_loss

barrier = 3.0                      # eV


def decay(position):
    height = (barrier - E_peak * position) * q_e
    return np.sqrt(2 * const.m_e * height) / const.hbar


# Peak drop is below the barrier: the whole gap is classically
# forbidden to an electron at the Fermi level of the wire
assert E_peak * gap < barrier
tunnel_exponent = 2 * quad(decay, 0, gap)[0]
log10_tunnel = -tunnel_exponent / np.log(10)

T_ref, T_use = 300.0, 375.0
dipole_debye = 2.0
dipole = dipole_debye * 1e-21 / const.c
local_factor = (k + 2) / 3
y = dipole * local_factor * E_peak / (k_B * T_ref)
saturation = 1 - 3 * (1 / np.tanh(y) - 1 / y) / y
wavelength = const.c / (freq * np.sqrt(k))

# Temperature of use: activated tau, strength proportional to 1/T
activation = 0.1                   # eV, assumed
tau_ratio = np.exp(activation * q_e / k_B
                   * (1 / T_use - 1 / T_ref))


def hot_power(x):
    strength = relaxing_material(x)[0] * T_ref / T_use
    x_hot = x * tau_ratio
    loss = strength * x_hot / (1 + x_hot**2)
    return omega * eps0 * loss * E_rms**2


hot = {x: hot_power(x) for x in x_values}
largest_shift = max(abs(v / power - 1) for v in hot.values())
assert largest_shift > max(E_peak / breakdown, leak_ratio,
                           saturation, gap / wavelength)

# Output
print(f"k: {k}")
print(f"loss tangent: {tan_delta}")
print(f"frequency: {freq/1e9:.0f} GHz")
print(f"rms field: {E_rms:.0e} V/m = {E_rms/1e8:.2f} MV/cm")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"vacuum permittivity: {eps0:.4e} F/m")
print(f"imaginary permittivity: {eps_imag:.3f}")
print(f"loss conductivity: {sigma_loss:.4e} S/m")
print(f"power density: {power:.4e} W/m^3")
print(f"power density: {power/KW_PER_CM3:.2f} kW/cm^3")
print(f"if 1e6 V/m were peak: {power/2/KW_PER_CM3:.2f} kW/cm^3")
for x in x_values:
    work, friction, in_phase, lagging = runs[x]
    strength, eps_inf = relaxing_material(x)
    print(f"omega*tau={x}: strength {strength:.4f}, "
          f"eps_inf {eps_inf:.4f}")
    print(f"  simulated work {work/KW_PER_CM3:.4f}, "
          f"friction {friction/KW_PER_CM3:.4f} kW/cm^3")
    print(f"  simulated tan(lag of D): {lagging/in_phase:.6f}")
print(f"energy lost per cycle: {loss_cycle:.3f} J/m^3")
print(f"eps0*k*E_rms^2: {energy_scale:.2f} J/m^3")
print(f"their ratio: {loss_cycle/energy_scale:.4f}")
print(f"gap: {gap*1e9:.0f} nm, rms voltage: {E_rms*gap:.2f} V")
print(f"rough thermal conductivity: {kappa} W/(m K)")
print(f"rough heat capacity: {heat_cap/1e6:.1f} J/(cm^3 K)")
print(f"heating rate without cooling: {power/heat_cap:.3e} K/s")
print(f"warming per cycle: {loss_cycle/heat_cap:.2e} K")
print(f"mid-gap rise, formula: {rise_mid:.3e} K")
print(f"mid-gap rise, grid: {profile.max():.3e} K")
print(f"slowest thermal time: {time_thermal*1e9:.0f} ns")
print(f"heated layer height: {layer_height*1e9:.0f} nm")
print(f"dielectric beneath: {below*1e9:.0f} nm")
print(f"wire warming through it: {rise_wires:.2f} K")
print(f"peak field: {E_peak/1e8:.4f} MV/cm")
print(f"rough breakdown field: {breakdown/1e8:.0f} MV/cm")
print(f"peak/breakdown: {E_peak/breakdown:.2e}")
print(f"rough leakage at 1 MV/cm: {leak_density/1e4:.0e} A/cm^2")
print(f"leakage/loss conductivity: {leak_ratio:.1e}")
print(f"rough barrier: {barrier} eV, "
      f"peak drop: {E_peak*gap:.2f} V")
print(f"log10 of tunnelling probability: {log10_tunnel:.0f}")
print(f"rough dipole: {dipole_debye} debye, "
      f"local-field factor: {local_factor:.2f}")
print(f"dipole saturation, relative: {saturation:.1e}")
print(f"wavelength in dielectric: {wavelength*1e3:.1f} mm")
print(f"gap/wavelength: {gap/wavelength:.1e}")
print(f"assumed activation energy: {activation} eV")
print(f"tau({T_use:.0f} K)/tau({T_ref:.0f} K): {tau_ratio:.3f}")
for x in x_values:
    print(f"power at {T_use:.0f} K, omega*tau={x} at "
          f"{T_ref:.0f} K: {hot[x]/KW_PER_CM3:.1f} kW/cm^3")
print("all assertions hold")
```

Printed output:

```
k: 2.5
loss tangent: 0.01
frequency: 10 GHz
rms field: 1e+06 V/m = 0.01 MV/cm
angular frequency: 6.2832e+10 rad/s
vacuum permittivity: 8.8542e-12 F/m
imaginary permittivity: 0.025
loss conductivity: 1.3908e-02 S/m
power density: 1.3908e+10 W/m^3
power density: 13.91 kW/cm^3
if 1e6 V/m were peak: 6.95 kW/cm^3
omega*tau=0.2: strength 0.1300, eps_inf 2.3750
  simulated work 13.9081, friction 13.9081 kW/cm^3
  simulated tan(lag of D): 0.010000
omega*tau=1.0: strength 0.0500, eps_inf 2.4750
  simulated work 13.9081, friction 13.9081 kW/cm^3
  simulated tan(lag of D): 0.010000
omega*tau=5.0: strength 0.1300, eps_inf 2.4950
  simulated work 13.9081, friction 13.9081 kW/cm^3
  simulated tan(lag of D): 0.010000
energy lost per cycle: 1.391 J/m^3
eps0*k*E_rms^2: 22.14 J/m^3
their ratio: 0.0628
gap: 1000 nm, rms voltage: 1.00 V
rough thermal conductivity: 0.2 W/(m K)
rough heat capacity: 1.2 J/(cm^3 K)
heating rate without cooling: 1.159e+04 K/s
warming per cycle: 1.16e-06 K
mid-gap rise, formula: 8.693e-03 K
mid-gap rise, grid: 8.693e-03 K
slowest thermal time: 608 ns
heated layer height: 1000 nm
dielectric beneath: 5000 nm
wire warming through it: 0.35 K
peak field: 0.0141 MV/cm
rough breakdown field: 5 MV/cm
peak/breakdown: 2.83e-03
rough leakage at 1 MV/cm: 1e-09 A/cm^2
leakage/loss conductivity: 7.2e-12
rough barrier: 3.0 eV, peak drop: 1.41 V
log10 of tunnelling probability: -6711
rough dipole: 2.0 debye, local-field factor: 1.50
dipole saturation, relative: 7.8e-07
wavelength in dielectric: 19.0 mm
gap/wavelength: 5.3e-05
assumed activation energy: 0.1 eV
tau(375 K)/tau(300 K): 0.461
power at 375 K, omega*tau=0.2 at 300 K: 5.3 kW/cm^3
power at 375 K, omega*tau=1.0 at 300 K: 8.5 kW/cm^3
power at 375 K, omega*tau=5.0 at 300 K: 21.1 kW/cm^3
all assertions hold
```
